# Mass-Disorder Scattering of Phonons and the Divergent Conductivity: verification in Python

```python
"""
Result under test: mass disorder scatters a phonon (frequency w, eigenvector e) at
  1/tau = (pi/2N) w^2 sum' delta(w-w') sum_b g_b |e_b'* . e_b|^2      (Tamura)
which for long acoustic waves in a cubic crystal becomes
  1/tau = A w^4,  A = V0 Gamma/(4 pi v^3),  Gamma = sum_b g_b (m_b/M)^2  (Klemens)
and, acting alone, makes the thermal conductivity diverge as 1/w_min.
g_b: relative mass variance on sublattice b; V0: cell volume; M: cell mass;
1/v^3: average of inverse cubed sound speeds over directions and three branches.
Lattice tests use a CsCl-type crystal with central springs in reduced units
(lattice constant = light mass = nearest-neighbour spring = 1).
"""
import numpy as np
from scipy import sparse, constants as const
from scipy.integrate import quad

rng = np.random.default_rng(7)
K1, K2 = 1.0, 0.3
mean_mass = np.array([1.0, 2.0])
M = mean_mass.sum()
eps = np.array([0.08, 0.05])          # masses are mean*(1 +/- eps), half each
g = eps**2
mass6 = np.repeat(mean_mass, 3)
bonds = np.array([[x, y, z] for x in (-.5, .5) for y in (-.5, .5)
                  for z in (-.5, .5)])
bond_tensor = np.einsum('ka,kb->kab', bonds, bonds) / 0.75


def dynamical(q):
    """Real dynamical matrix, phases taken at the atomic positions."""
    D = np.zeros(q.shape[:-1] + (6, 6))
    for a in range(3):
        onsite = 8*K1/3 + 2*K2*(1 - np.cos(q[..., a]))
        D[..., a, a] = onsite
        D[..., a+3, a+3] = onsite
    cross = -K1*np.einsum('...k,kab->...ab', np.cos(q @ bonds.T), bond_tensor)
    D[..., :3, 3:] = cross
    D[..., 3:, :3] = cross
    return D / np.sqrt(np.outer(mass6, mass6))


# ---------- 1. decay of plane waves in a disordered crystal ----------
shape = (16, 17, 18)
cells = int(np.prod(shape))


def shift(R):
    out = sparse.identity(1, format='csr')
    for n, r in zip(shape, R):
        step = sparse.csr_matrix(np.roll(np.eye(n), int(r), axis=1))
        out = sparse.kron(out, step, format='csr')
    return out


force = sparse.kron(sparse.identity(cells), (8*K1/3 + 2*K2)*np.eye(6),
                    format='csr')
for a in range(3):
    block = np.zeros((6, 6))
    block[a, a] = block[a+3, a+3] = -K2
    for s in (1, -1):
        R = [0, 0, 0]
        R[a] = s
        force = force + sparse.kron(shift(R), sparse.csr_matrix(block),
                                    format='csr')
for d, T in zip(bonds, bond_tensor):
    R = np.rint(d - 0.5).astype(int)
    ab, ba = np.zeros((6, 6)), np.zeros((6, 6))
    ab[:3, 3:] = -K1*T
    ba[3:, :3] = -K1*T
    force = force + sparse.kron(shift(R), sparse.csr_matrix(ab), format='csr')
    force = force + sparse.kron(shift(-R), sparse.csr_matrix(ba), format='csr')
force = force.tocsr()

index = np.stack(np.meshgrid(*[np.arange(n) for n in shape], indexing='ij'),
                 -1).reshape(-1, 3)
mesh_q = 2*np.pi*index/np.array(shape)
mesh_w2, mesh_e = np.linalg.eigh(dynamical(mesh_q))
mesh_w = np.sqrt(np.maximum(mesh_w2, 0))

chosen = [((4, 7, 3), 0), ((5, 2, 4), 1), ((3, 6, 2), 2),
          ((7, 4, 5), 3), ((2, 3, 7), 4), ((6, 2, 4), 5)]
waves, freqs, vectors = [], [], []
for k, branch in chosen:
    q = 2*np.pi*np.array(k)/np.array(shape)
    w2, e = np.linalg.eigh(dynamical(q))
    phaseA = np.exp(1j*index @ q)
    phaseB = np.exp(1j*(index + 0.5) @ q)
    vec = e[:, branch]
    waves.append(np.hstack([phaseA[:, None]*vec[:3],
                            phaseB[:, None]*vec[3:]]).ravel())
    freqs.append(np.sqrt(w2[branch]))
    vectors.append(vec)
waves = np.ascontiguousarray(np.array(waves).T)
freqs = np.array(freqs)
root_mass = np.sqrt(np.tile(mass6, cells))[:, None]
start = np.ascontiguousarray(waves/root_mass)
# the real-space springs and the dynamical matrix describe the same crystal
assert np.allclose(force @ start, freqs**2*start*root_mass**2, atol=1e-10)

dt, n1, n2 = 0.1, 100, 300
t1, t2 = n1*dt, n2*dt


def survival(U, V):
    w = (U.view(complex) + 1j*V.view(complex)/freqs)*root_mass
    return np.abs((waves.conj()*w).sum(0)/(2*cells))**2


simulated = np.zeros(len(chosen))
samples = 2
for _ in range(samples):
    signs = np.repeat([1.0, -1.0], cells//2)
    masses = np.stack([mean_mass[b]*(1 + eps[b]*rng.permutation(signs))
                       for b in (0, 1)], 1)
    inverse = 1/np.repeat(masses, 3, axis=1).ravel()
    accel = (sparse.diags(-inverse) @ force).tocsr()
    U = start.copy().view(float)
    V = np.ascontiguousarray(-1j*freqs*start).view(float)
    acc = accel @ U
    for step in range(1, n2 + 1):
        V += 0.5*dt*acc
        U += dt*V
        acc = accel @ U
        V += 0.5*dt*acc
        if step == n1:
            early = survival(U, V)
    simulated += np.log(early/survival(U, V))/(t2 - t1)/samples

# overlap formula; delta has the finite width set by the observation times
predicted, blind = [], []
for w, e in zip(freqs, vectors):
    x = w - mesh_w
    x = np.where(np.abs(x) < 1e-5, 1e-5, x)
    delta = (np.cos(x*t1) - np.cos(x*t2))/(np.pi*x**2*(t2 - t1))
    overlap = sum(g[b]*np.einsum('a,qaj->qj', e[3*b:3*b+3],
                                 mesh_e[:, 3*b:3*b+3, :])**2 for b in (0, 1))
    factor = np.pi/(2*cells)*w*mesh_w*delta
    predicted.append((factor*overlap).sum())
    blind.append(factor.sum()*g.sum()/12)
predicted, blind = np.array(predicted), np.array(blind)

print("Disordered lattice, reduced units: g_A = %.4f, g_B = %.4f, cells = %d"
      % (g[0], g[1], cells))
print("freq | simulated rate | overlap formula | sublattice-blind formula")
for row in zip(freqs, simulated, predicted, blind):
    print("%.3f | %.5f | %.5f | %.5f" % row)
mean_ratio = np.mean(simulated/predicted)
print("mean simulated/formula ratio = %.3f" % mean_ratio)
# tolerances: speckle noise of a few per cent per mode in a finite crystal, and
# terms of higher order in the disorder, which can reach about 10 per cent
assert np.all(np.abs(simulated/predicted - 1) < 0.25)
assert abs(mean_ratio - 1) < 0.08
assert np.max(np.abs(blind/simulated - 1)) > 0.3

# ---------- 2. long waves: full lattice against elastic theory ----------
cos_t, w_t = np.polynomial.legendre.leggauss(20)
phi = 2*np.pi*(np.arange(32) + 0.3)/32
ct, ph = np.meshgrid(cos_t, phi, indexing='ij')
st = np.sqrt(1 - ct**2)
dirs = np.stack([st*np.cos(ph), st*np.sin(ph), ct], -1).reshape(-1, 3)
solid = np.repeat(w_t, 32)*2*np.pi/32

C44 = K1*np.sum(bonds[:, 0]**2*bonds[:, 1]**2)/0.75
C12 = C44
C11 = K1*np.sum(bonds[:, 0]**4)/0.75 + 2*K2
christoffel = (C12 + C44)*np.einsum('da,db->dab', dirs, dirs)
for a in range(3):
    christoffel[:, a, a] = C44 + (C11 - C44)*dirs[:, a]**2
speeds = np.sqrt(np.linalg.eigvalsh(christoffel/M))
inv_v3 = np.sum(solid[:, None]/speeds**3)/(12*np.pi)
Gamma = np.sum(g*(mean_mass/M)**2)
A_lattice = Gamma*inv_v3/(4*np.pi)


def shell(w):
    """Rates and conductivity spectrum on the surface of frequency w."""
    q = w/speeds
    j = np.arange(3)
    for _ in range(30):
        ev = np.linalg.eigvalsh(dynamical(q[..., None]*dirs[:, None, :]))
        found = np.sqrt(ev[:, j, j])
        q = q*w/found
    assert np.max(np.abs(found/w - 1)) < 1e-7
    Q = q[..., None]*dirs[:, None, :]
    vec = np.linalg.eigh(dynamical(Q))[1]
    e = np.stack([vec[:, i, :, i] for i in j], 1)
    h = 1e-4
    vel = np.stack([np.einsum('dja,djab,djb->dj', e,
                    dynamical(Q + h*u) - dynamical(Q - h*u), e)/(4*h*w)
                    for u in np.eye(3)], -1)
    radial = np.einsum('djc,dc->dj', vel, dirs)
    weight = solid[:, None]*q**2/radial/(2*np.pi)**3
    rate = 0
    for b in (0, 1):
        eb = e[..., 3*b:3*b+3]
        P = np.einsum('dj,dja,djb->ab', weight, eb, eb)
        rate = rate + np.pi/2*w**2*g[b]*np.einsum('dja,ab,djb->dj', eb, P, eb)
    spectrum = np.sum(weight*np.sum(vel**2, -1)/3/rate)
    eb = e[..., :3]
    back = np.einsum('dj,djc,dja,djb->cab', weight/rate, vel, eb, eb)
    size = np.sum(weight/rate*np.linalg.norm(vel, axis=-1))
    return rate, spectrum, np.max(np.abs(back))/size


low, s_low, _ = shell(0.04)
mid, s_mid, _ = shell(0.08)
high, _, returned = shell(0.6)
exponent = np.log2(mid.mean()/low.mean())
slope = np.log2(s_mid/s_low)
ratio_low = low.mean()/(A_lattice*0.04**4)
ratio_high = high.mean()/(A_lattice*0.6**4)
print("rate exponent at long waves = %.3f" % exponent)
print("Tamura/Klemens rate at freq 0.04 = %.4f, at 0.6 = %.3f"
      % (ratio_low, ratio_high))
print("spread of rate over directions and branches at 0.04 = %.1e"
      % (low.std()/low.mean()))
print("conductivity spectrum exponent = %.3f" % slope)
print("relative returning current at 0.6 = %.1e" % returned)
assert abs(exponent - 4) < 0.03
assert abs(ratio_low - 1) < 0.01
assert low.std()/low.mean() < 0.01
assert abs(slope + 2) < 0.04
assert returned < 1e-7

# ---------- 3. silicon-germanium alloy, rough parameters ----------
# v is close to the value for pure silicon; the inverse-cube mean for this alloy
# is nearer 5.45 km/s, which would raise A by about a third
x_ge, m_si, m_ge = 0.10, 28.1, 72.6        # fraction, masses in u
a0, v, T = 0.545e-9, 6.0e3, 300.0          # m, m/s, K
B = 2.5e-17                                # s, anharmonic rate B*w^2 at 300 K
V_atom = a0**3/8
conc = np.array([1 - x_ge, x_ge])
m_iso = np.array([m_si, m_ge])
m_bar = conc @ m_iso
dev = 1 - m_iso/m_bar
g_alloy = conc @ dev**2
A = V_atom*g_alloy/(4*np.pi*v**3)
w_max = v*(6*np.pi**2/(2*V_atom))**(1/3)    # acoustic modes, two-atom cell
w_atom = v*(6*np.pi**2/V_atom)**(1/3)
THz = 2*np.pi*1e12
kB, hbar = const.k, const.hbar


def heat(w):
    y = hbar*w/(2*kB*T)
    return (y/np.sinh(y))**2


def kappa(rate, lo=1e8, hi=w_max, quantum=True):
    def f(s):
        w = np.exp(s)
        c = heat(w) if quantum else 1.0
        return kB*c*w**3/(2*np.pi**2*v*rate(w))
    return quad(f, np.log(lo), np.log(hi), limit=300, epsrel=1e-9)[0]


print("SiGe model: Ge fraction = %.2f, T = %.0f K, v = %.1f km/s, a = %.3f nm"
      % (x_ge, T, v/1e3, a0*1e9))
print("atomic masses = %.1f and %.1f u, mean mass = %.2f u"
      % (m_si, m_ge, m_bar))
print("volume per atom = %.5f nm^3, g = %.4f" % (V_atom*1e27, g_alloy))
print("Rayleigh coefficient A = %.3e s^3" % A)
print("acoustic cutoff frequency = %.2f THz" % (w_max/THz))
print("rate at 1 THz = %.3e 1/s, mean free path = %.2f um"
      % (A*THz**4, v/(A*THz**4)*1e6))

rayleigh = lambda w: A*w**4
cut = []
for nu in (0.1, 0.01, 0.001):
    cut.append(kappa(rayleigh, lo=nu*THz))
    print("mass disorder only, cutoff %.3f THz: kappa = %.1f W/(m K)"
          % (nu, cut[-1]))
asymptote = kB/(2*np.pi**2*v*A*0.001*THz)
print("1/w_min law at 0.001 THz = %.1f W/(m K)" % asymptote)
assert abs(cut[2]/cut[1] - 10) < 0.1
assert abs(cut[2]/asymptote - 1) < 0.01

grains = []
for L in (1e-5, 1e-3, 1.6e-2):
    grains.append(kappa(lambda w: v/L + A*w**4))
    print("disorder + boundary, L = %.0f um: kappa = %.2f W/(m K)"
          % (L*1e6, grains[-1]))
law = kB/(2*np.pi**2*v)*np.pi/(2*np.sqrt(2))*(1.6e-2/v)**0.25*A**-0.75
print("L^(1/4) law at L = 16000 um = %.2f W/(m K)" % law)
# the law extends the integral to infinite frequency and takes the classical
# heat capacity: per-cent differences
assert abs(grains[2]/grains[1] - 2) < 0.06
assert abs(grains[2]/law - 1) < 0.03

both = lambda w: B*w**2 + A*w**4
k_inf = kappa(both)
k_classical = kappa(both, quantum=False)
k_closed = kB/(2*np.pi**2*v)*np.pi/(2*np.sqrt(A*B))
k_grain = kappa(lambda w: v/1e-5 + both(w))
print("anharmonic coefficient B = %.2e s" % B)
print("anharmonic and Rayleigh rates equal at %.3f THz"
      % (np.sqrt(B/A)/THz))
print("disorder + anharmonic, infinite crystal: kappa = %.2f W/(m K)" % k_inf)
print("closed form without upper cutoff = %.2f W/(m K)" % k_closed)
print("all three, L = 10 um: kappa = %.2f W/(m K)" % k_grain)
print("share of heat below 1 THz, infinite crystal = %.1f %%"
      % (100*kappa(both, hi=THz)/k_inf))
assert abs(k_inf/k_closed - 1) < 0.08

# ---------- 4. size of neglected effects ----------


def beyond_born(w):
    """Single-site multiple scattering over lowest order, Debye local G."""
    G = 3/w_atom**3*(-w_atom + w/2*np.log((w_atom + w)/(w_atom - w))
                     - 1j*np.pi*w/2)
    pot = w**2*dev
    t = conc @ (pot/(1 - pot*G))
    return (t/(1 + t*G)).imag/((conc @ pot**2)*G).imag


assert abs(beyond_born(0.1*THz) - 1) < 1e-3
edge = 4.5                                 # THz, rough transverse zone edge
for nu in (1.0, 3.0):
    s = nu/edge
    dispersion = (np.arcsin(s)/s)**2/np.sqrt(1 - s**2)
    print("at %.0f THz: multiple scattering x %.3f, dispersion x %.3f"
          % (nu, beyond_born(nu*THz), dispersion))
print("multiple scattering factor at 5 THz = %.2f" % beyond_born(5*THz))
strength, misfit = 40.0, 0.04              # rough strain coupling, size misfit
strain = strength*x_ge*(1 - x_ge)*misfit**2
print("strain inputs: coupling = %.0f, size misfit = %.2f"
      % (strength, misfit))
print("strain scattering relative to mass scattering = %.1f %%"
      % (100*strain/g_alloy))
print("quantum heat capacity lowers kappa by %.2f %%"
      % (100*(1 - k_inf/k_classical)))
print("assumed transverse zone-edge frequency = %.1f THz" % edge)
print("verified")
```

Printed output:

```
Disordered lattice, reduced units: g_A = 0.0064, g_B = 0.0025, cells = 4896
freq | simulated rate | overlap formula | sublattice-blind formula
0.923 | 0.00316 | 0.00321 | 0.00395
0.992 | 0.00480 | 0.00488 | 0.00587
1.241 | 0.00885 | 0.00888 | 0.00906
1.828 | 0.04974 | 0.04556 | 0.01904
1.855 | 0.04392 | 0.03943 | 0.01874
2.109 | 0.05846 | 0.06007 | 0.03441
mean simulated/formula ratio = 1.024
rate exponent at long waves = 4.004
Tamura/Klemens rate at freq 0.04 = 1.0009, at 0.6 = 1.284
spread of rate over directions and branches at 0.04 = 1.7e-08
conductivity spectrum exponent = -2.004
relative returning current at 0.6 = 1.9e-14
SiGe model: Ge fraction = 0.10, T = 300 K, v = 6.0 km/s, a = 0.545 nm
atomic masses = 28.1 and 72.6 u, mean mass = 32.55 u
volume per atom = 0.02023 nm^3, g = 0.1682
Rayleigh coefficient A = 1.254e-42 s^3
acoustic cutoff frequency = 10.84 THz
rate at 1 THz = 1.954e+09 1/s, mean free path = 3.07 um
mass disorder only, cutoff 0.100 THz: kappa = 146.3 W/(m K)
mass disorder only, cutoff 0.010 THz: kappa = 1477.8 W/(m K)
mass disorder only, cutoff 0.001 THz: kappa = 14793.7 W/(m K)
1/w_min law at 0.001 THz = 14795.4 W/(m K)
disorder + boundary, L = 10 um: kappa = 20.41 W/(m K)
disorder + boundary, L = 1000 um: kappa = 68.13 W/(m K)
disorder + boundary, L = 16000 um: kappa = 137.94 W/(m K)
L^(1/4) law at L = 16000 um = 139.63 W/(m K)
anharmonic coefficient B = 2.50e-17 s
anharmonic and Rayleigh rates equal at 0.711 THz
disorder + anharmonic, infinite crystal: kappa = 31.05 W/(m K)
closed form without upper cutoff = 32.70 W/(m K)
all three, L = 10 um: kappa = 16.65 W/(m K)
share of heat below 1 THz, infinite crystal = 63.9 %
at 1 THz: multiple scattering x 1.036, dispersion x 1.043
at 3 THz: multiple scattering x 1.380, dispersion x 1.607
multiple scattering factor at 5 THz = 2.22
strain inputs: coupling = 40, size misfit = 0.04
strain scattering relative to mass scattering = 3.4 %
quantum heat capacity lowers kappa by 0.93 %
assumed transverse zone-edge frequency = 4.5 THz
verified
```
